# Interface-State Growth by Drifting Protons in a Gate Oxide: verification in Python

```python
"""Interface-state growth when released hydrogen is a drifting proton.

Result under test: N(t) = sqrt(2 (kf/kr) N0 v t), with v = mobility * field.
N  : interface states per area       N0 : initial Si-H bonds per area
H  : proton density in the oxide     kf, kr : release and recapture constants
v  : proton drift velocity           D  : proton diffusion coefficient
L  : oxide thickness; x = 0 is the Si/SiO2 interface, x = L the gate.
The law is compared with grid solutions of the full reaction and
drift-diffusion equations, which assume neither quasi-equilibrium nor D = 0.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import gamma


def bernoulli(z):
    z = np.where(np.abs(z) < 1e-9, 1e-9, z)
    return z / np.expm1(z)


def simulate(v, D, kf, kr, N0, L, times, gate="absorbing",
             refine=100.0, atol=1e-9, cells=300):
    """Finite volumes with exponentially fitted drift-diffusion fluxes."""
    b = L / refine
    edges = b * np.expm1(np.linspace(0.0, np.log1p(L / b), cells + 1))
    width = np.diff(edges)
    centre = 0.5 * (edges[1:] + edges[:-1])
    gap = np.diff(centre)
    forward = D / gap * bernoulli(-v * gap / D)
    backward = D / gap * bernoulli(v * gap / D)
    half = 0.5 * width[-1]
    outflow = 0.0
    if gate == "absorbing":
        outflow = float(D / half * bernoulli(-v * half / D))

    def rhs(t, y):
        N, H = y[0], y[1:]
        reaction = kf * (N0 - N) - kr * N * H[0]
        flux = np.empty(cells + 1)
        flux[0] = reaction
        flux[1:-1] = forward * H[:-1] - backward * H[1:]
        flux[-1] = outflow * H[-1]
        out = np.empty(cells + 1)
        out[0] = reaction
        out[1:] = (flux[:-1] - flux[1:]) / width
        return out

    sol = solve_ivp(rhs, (0.0, times[-1]), np.zeros(cells + 1),
                    method="LSODA", t_eval=times, rtol=1e-7, atol=atol,
                    lband=1, uband=1)
    assert sol.success, sol.message
    return centre, width, sol.y[0], sol.y[1:]


def full_solution(t, v, kf, kr, N0):
    """Pure drift with finite reaction rates and bond depletion."""
    r = kr * N0 / v

    def residual(y):
        return -(1 + r) * np.log1p(-y) - r * y - kf * t
    return N0 * brentq(residual, 0.0, 1 - 1e-15, xtol=1e-15, rtol=1e-13)


def close(a, b, tol):
    return abs(a / b - 1) < tol


# ---- Dimensionless tests: kf*N0/kr = 1, fast reaction, little depletion ----
fast = dict(kf=1.0, kr=1e5, N0=1e5)

# Square-root law, prefactor, travelling profile and proton conservation
x, w, N, H = simulate(1.0, 0.01, L=10.0, times=[8.0, 50.0, 100.0], **fast)
drift_ratio = N[2] / np.sqrt(2 * 100.0)
drift_exponent = np.log(N[2] / N[1]) / np.log(2.0)
assert close(drift_ratio, 1.0, 0.01)
assert abs(drift_exponent - 0.5) < 0.005
profile_ratio = np.interp(4.0, x, H[:, 0]) / H[0, 0]
assert close(profile_ratio, (1 - 4.0 / 8.0) ** -0.5, 0.03)
assert close(np.sum(H[:, 0] * w), N[0], 0.01)
triangle_ratio = np.sqrt(100.0 / 2) / N[2]
assert close(triangle_ratio, 0.5, 0.01)

# Diffusion alone in a thick oxide
x, w, N, H = simulate(0.0, 0.01, L=10.0, times=[50.0, 100.0], **fast)
diff_law = np.sqrt(np.sqrt(0.01 * 100.0) * gamma(0.75) / gamma(1.25))
diff_ratio = N[1] / diff_law
diff_exponent = np.log(N[1] / N[0]) / np.log(2.0)
assert close(diff_ratio, 1.0, 0.015)
assert abs(diff_exponent - 0.25) < 0.005

# Change of exponent around t = D/v^2 (here equal to 1)
marks = np.array([1e-3, 1.0, 1e3])
pairs = np.sort(np.concatenate([marks * 0.95, marks * 1.05]))
x, w, N, H = simulate(1.0, 1.0, L=50.0, times=pairs, refine=1e4, **fast)
cross_exp = np.log(N[1::2] / N[0::2]) / np.log(1.05 / 0.95)
assert abs(cross_exp[0] - 0.25) < 0.03
assert 0.28 < cross_exp[1] < 0.48
assert abs(cross_exp[2] - 0.5) < 0.01

# With drift at vL/D = 50 the gate condition has no visible effect on N at
# t = 1e4; without drift it is decisive
end = {}
for speed in (1.0, 0.0):
    for gate in ("absorbing", "blocking"):
        x, w, N, H = simulate(speed, 0.01, L=0.5, times=[1e4],
                              gate=gate, **fast)
        end[speed, gate] = N[0]
        if gate == "blocking":
            assert close(np.sum(H[:, 0] * w), N[0], 0.005)
gate_drift = end[1.0, "blocking"] / end[1.0, "absorbing"]
gate_diff = end[0.0, "blocking"] / end[0.0, "absorbing"]
assert close(gate_drift, 1.0, 0.005)
assert gate_diff < 0.1
assert close(end[0.0, "absorbing"], np.sqrt(2 * 0.01 * 1e4 / 0.5), 0.01)

# Finite reaction rate and strong depletion
slow = dict(kf=0.2, kr=3.0, N0=5.0)
x, w, N, H = simulate(1.0, 0.01, L=10.0, times=[2.0, 20.0], **slow)
for t, value in zip((2.0, 20.0), N):
    assert close(value, full_solution(t, 1.0, **slow), 0.01)

# Steady diffusion to an absorbing sphere of radius 1 with D = 1: the inflow
# per unit far density is 4 pi, up to 0.1 % from the outer sphere at r = 1000
r = np.geomspace(1.0, 1000.0, 401)
link = 4 * np.pi * (0.5 * (r[1:] + r[:-1]))**2 / np.diff(r)
balance = (np.diag(link[:-1] + link[1:]) - np.diag(link[1:-1], 1)
           - np.diag(link[1:-1], -1))
source = np.zeros(len(r) - 2)
source[-1] = link[-1]
sphere_inflow = link[0] * np.linalg.solve(balance, source)[0]
assert close(sphere_inflow, 4 * np.pi, 2e-3)

# ---- Worked example: rough typical or assumed values, SI inside ----
q, kB, hbar = sc.e, sc.k, sc.hbar
T = 398.0
E = 6e8
d = 3e-9
mu = 1e-15
N0 = 5e16
kf = 2e-3
kr = 1e-19
hop = 0.3e-9
eps = 3.9 * sc.epsilon_0
v = mu * E
kappa = kf / kr
thermal_length = kB * T / (q * E)
u = q * E * hop / (2 * kB * T)


def hopping_moments(bias, t=0.5, reach=40):
    """Mean and variance of a biased walk from its master equation."""
    n = 2 * reach + 1
    right, left = np.exp(bias), np.exp(-bias)
    G = np.diag(np.full(n - 1, right), -1) + np.diag(np.full(n - 1, left), 1)
    G -= np.diag(G.sum(axis=0))
    p = expm(G * t)[:, reach]
    s = np.arange(-reach, reach + 1)
    mean = p @ s
    return mean, p @ s**2 - mean**2


mean_u, var_u = hopping_moments(u)
mean_0, _ = hopping_moments(0.01)
speedup = np.sinh(u) / u
spread = 0.5 * hop / np.tanh(u)
assert close((mean_u / u) / (mean_0 / 0.01), speedup, 1e-3)
assert close(hop * var_u / (2 * mean_u), spread, 1e-3)
D = spread * v
t_diff = D / v**2
t_cross = 2 * v / (kr * kf * N0)

# The same device from the full equations, lengths in nm
t_ref = 1e3
x, w, N_nm, H_nm = simulate(v * 1e9, D * 1e18, kf, kr * 1e27, N0 * 1e-18,
                            d * 1e9, [t_ref], atol=1e-14)
N_grid = N_nm[0] * 1e18
H_grid = H_nm[0, 0] * 1e27
N_law = np.sqrt(2 * kappa * N0 * v * t_ref)
N_full = full_solution(t_ref, v, kf, kr, N0)
assert close(N_grid, N_full, 0.005)
assert close(N_law, N_full, 0.03)
recapture = kr * N_full / v
equilibrium = N_grid * H_grid / (kappa * (N0 - N_grid))
assert close(equilibrium, recapture / (1 + recapture), 0.003)

# Neglected effects
dV = q * N_full * d / eps
field_change = q * N_full / eps / E
pile = N_full / thermal_length * np.exp(-d / thermal_length)
t_exhaust = N0 / (2 * v * kappa)
k_bulk = 4 * np.pi * D * hop
barrier_drop = kB * T / q * np.log(kr / k_bulk)
barrier, mass, tau0, traps = 4.5, 0.4, 1e-13, 1e24
decay = np.sqrt(2 * mass * sc.m_e * barrier * q) / hbar
depth = min(d, np.log(t_ref / tau0) / (2 * decay))
# Each trapped charge counts with its distance from the gate (lengths in nm)
moment = quad(lambda s: d * 1e9 - s, 0.0, depth * 1e9)[0] * 1e-18
dV_traps = q * traps / eps * moment
breakdown = 1e9

print("TESTS (dimensionless)")
print(f"drift: grid N / square-root law      {drift_ratio:.4f}")
print(f"drift: exponent                      {drift_exponent:.4f}")
print(f"H(x=vt/2)/H(0), grid                 {profile_ratio:.3f}")
print(f"triangular-profile N / grid N        {triangle_ratio:.3f}")
print(f"diffusion: grid N / quarter law      {diff_ratio:.4f}")
print(f"diffusion: exponent                  {diff_exponent:.4f}")
for m, e in zip(marks, cross_exp):
    print(f"exponent at t = {m:g} D/v^2: {e:.3f}")
print(f"N blocking/absorbing gate, drift     {gate_drift:.4f}")
print(f"N blocking/absorbing gate, no drift  {gate_diff:.4f}")
print("EXAMPLE INPUTS (rough or assumed)")
print(f"temperature {T:.0f} K, field {E/1e8:.1f} MV/cm, oxide {d*1e9:.1f} nm")
print(f"proton mobility at this field {mu*1e4:.1e} cm2/Vs")
print(f"N0 {N0/1e4:.1e} cm^-2, kf {kf:.1e} 1/s, kr {kr*1e6:.1e} cm3/s")
print(f"hop length {hop*1e9:.2f} nm, relative permittivity {eps/sc.epsilon_0:.1f}")
print("EXAMPLE RESULTS")
print(f"drift velocity {v*1e9:.1f} nm/s, transit time {d/v*1e3:.2f} ms")
print(f"kf/kr {kappa/1e6:.2e} cm^-3")
print(f"D/v^2 {t_diff*1e3:.3f} ms, linear/root crossing {t_cross:.3f} s")
print("t (s) | N law (cm^-2) | N full (cm^-2) | local exponent")
for t in (0.01, 1.0, 10.0, 100.0, 1e3, 1e4, 1e5):
    n_full = full_solution(t, v, kf, kr, N0)
    rate = kf * (N0 - n_full) / (1 + kr * n_full / v)
    n_law = np.sqrt(2 * kappa * N0 * v * t)
    print(f"{t:g} | {n_law/1e4:.3e} | {n_full/1e4:.3e} | {t*rate/n_full:.3f}")
print(f"At {t_ref:.0f} s: N from full grid equations {N_grid/1e4:.3e} cm^-2")
print(f"kr N/v {recapture:.1f}, N H(0)/[(kf/kr)(N0-N)] {equilibrium:.4f}")
print(f"H(0) {H_grid/1e6:.2e} cm^-3, N/N0 {N_full/N0:.4f}")
print(f"threshold shift, all states charged  {dV*1e3:.2f} mV")
print(f"NEGLECTED EFFECTS (at {t_ref:.0f} s where time matters)")
print(f"law would reach N0 at {t_exhaust:.2e} s = {t_exhaust/86400:.1f} days")
print(f"field change if all protons stay     {100*field_change:.2f} %")
print(f"H(0) from blocked protons / H(0)     {pile/H_grid:.1e}")
print(f"kT/(qE) {thermal_length*1e9:.4f} nm, hopping D/v {spread*1e9:.4f} nm")
print(f"qE*hop/(2kT) {u:.3f}, velocity / linear-law velocity {speedup:.2f}")
print(f"resulting factor in N                {np.sqrt(speedup):.2f}")
print(f"bulk diffusion-limited kr            {k_bulk*1e6:.2e} cm3/s")
print(f"bulk kr times N/v of assumed-kr case {k_bulk*N_full/v:.1e}")
print(f"assumed kr / bulk value              {kr/k_bulk:.2e}")
print(f"kT ln(assumed kr / bulk value)       {barrier_drop:.2f} eV")
print(f"hole barrier {barrier:.1f} eV, mass {mass:.1f} m_e, tau0 {tau0:.0e} s")
print(f"hole tunnelling depth                {depth*1e9:.2f} nm")
print(f"assumed hole traps {traps/1e6:.0e} cm^-3, all filled in that depth:")
print(f"  areal density {traps*depth/1e4:.2e} cm^-2, shift {dV_traps*1e3:.1f} mV")
print(f"field / rough breakdown field of {breakdown/1e8:.0f} MV/cm: {E/breakdown:.2f}")
print("PASS")
```

Output:

```
TESTS (dimensionless)
drift: grid N / square-root law      0.9997
drift: exponent                      0.5003
H(x=vt/2)/H(0), grid                 1.426
triangular-profile N / grid N        0.500
diffusion: grid N / quarter law      1.0002
diffusion: exponent                  0.2499
exponent at t = 0.001 D/v^2: 0.255
exponent at t = 1 D/v^2: 0.382
exponent at t = 1000 D/v^2: 0.501
N blocking/absorbing gate, drift     1.0000
N blocking/absorbing gate, no drift  0.0354
EXAMPLE INPUTS (rough or assumed)
temperature 398 K, field 6.0 MV/cm, oxide 3.0 nm
proton mobility at this field 1.0e-11 cm2/Vs
N0 5.0e+12 cm^-2, kf 2.0e-03 1/s, kr 1.0e-13 cm3/s
hop length 0.30 nm, relative permittivity 3.9
EXAMPLE RESULTS
drift velocity 600.0 nm/s, transit time 5.00 ms
kf/kr 2.00e+10 cm^-3
D/v^2 0.253 ms, linear/root crossing 0.120 s
t (s) | N law (cm^-2) | N full (cm^-2) | local exponent
0.01 | 3.464e+08 | 9.282e+07 | 0.933
1 | 3.464e+09 | 2.915e+09 | 0.585
10 | 1.095e+10 | 1.036e+10 | 0.527
100 | 3.464e+10 | 3.397e+10 | 0.508
1000 | 1.095e+11 | 1.082e+11 | 0.499
10000 | 3.464e+11 | 3.379e+11 | 0.489
100000 | 1.095e+12 | 1.016e+12 | 0.462
At 1000 s: N from full grid equations 1.082e+11 cm^-2
kr N/v 180.3, N H(0)/[(kf/kr)(N0-N)] 0.9945
H(0) 9.00e+11 cm^-3, N/N0 0.0216
threshold shift, all states charged  15.05 mV
NEGLECTED EFFECTS (at 1000 s where time matters)
law would reach N0 at 2.08e+06 s = 24.1 days
field change if all protons stay     0.84 %
H(0) from blocked protons / H(0)     3.4e-16
kT/(qE) 0.0572 nm, hopping D/v 0.1516 nm
qE*hop/(2kT) 2.624, velocity / linear-law velocity 2.61
resulting factor in N                1.62
bulk diffusion-limited kr            3.43e-19 cm3/s
bulk kr times N/v of assumed-kr case 6.2e-04
assumed kr / bulk value              2.92e+05
kT ln(assumed kr / bulk value)       0.43 eV
hole barrier 4.5 eV, mass 0.4 m_e, tau0 1e-13 s
hole tunnelling depth                2.68 nm
assumed hole traps 1e+18 cm^-3, all filled in that depth:
  areal density 2.68e+11 cm^-2, shift 20.6 mV
field / rough breakdown field of 10 MV/cm: 0.60
PASS
```
